A silica bead at the top of an optical barrier: margin comments on three memory regimes

PROBLEM

A colloidal silica bead of radius a = 500 nm and assumed density ρ = 2000 kg/m³ sits at the top of the barrier between two optical traps. Along the line that joins the traps its potential energy near the top is −½k_b x², with k_b = 4 × 10⁻⁶ N/m. The bead is immersed in a model Maxwell fluid of assumed viscosity η = 0.001 Pa s. Three such fluids differ in their assumed relaxation time τ:

Fluid A: τ = 10⁻⁶ s
Fluid B: τ = 10⁻³ s
Fluid C: τ = 10⁻² s

(a) Find the rate λ at which the mean displacement from the top grows in each fluid, and name the regime.
(b) Find the transmission coefficient κ of the barrier in each fluid.
(c) Find the relaxation time τ* that separates caging from non-adiabatic passage, and λ at τ*.
(d) Describe the motion inside the cage in fluid B.

Premises: the bead is a no-slip sphere far from walls, the flow is creeping flow without fluid inertia, and the fluid has one relaxation time. The results belong to this model.

Conventions: ĝ(s) = ∫₀^∞ g(t) e^(−st) dt. Friction is counted per unit mass, so γ, λ and the angular frequency ω_b all have the unit s⁻¹.

SOLUTION, AS COMMENTS ON THE TEXTBOOK LINES

Comment 1, on "the friction kernel is exponential"

In a Newtonian fluid the Stokes drag is −6πaηv. Creeping flow is linear, so for a Maxwell fluid η is replaced by η/(1 + sτ) in Laplace space. In time, the drag force f then obeys

f + τ df/dt = −6πaη v.

Write f = −k_c u with the stiffness k_c = 6πaη/τ. The equation becomes

du/dt = v − u/τ.

Here u is a length: the stretch of a spring k_c that the fluid ties to the bead and that relaxes in the time τ. Call this spring the cage. If the cage starts unstretched, u(t) = ∫₀^t e^(−(t−t′)/τ) v(t′) dt′, and the drag per unit mass is −∫₀^t g(t−t′) v(t′) dt′ with

g(t) = (γ/τ) e^(−t/τ),  γ = 6πaη/m,  ĝ(s) = γ/(1 + sτ).

Two quantities are easily confused here. γ is the area under the kernel and has the unit s⁻¹. γ/τ = k_c/m is its initial height and has the unit s⁻².

Comment 2, on "insert the parameters"

Mass: m = (4/3)πa³ρ = 1.05 × 10⁻¹⁵ kg.
Barrier frequency: ω_b = √(k_b/m) = 6.18 × 10⁴ s⁻¹, since (N/m)/kg = s⁻².
Drag coefficient: 6πaη = 9.42 × 10⁻⁹ kg/s.
Friction: γ = 6πaη/m = 9.00 × 10⁶ s⁻¹.

The cage stiffness k_c = 6πaη/τ is 0.00942 N/m in fluid A, 9.42 × 10⁻⁶ N/m in fluid B and 9.42 × 10⁻⁷ N/m in fluid C. The ratio

r = k_c/k_b = (γ/τ)/ω_b²

is therefore 2360, 2.36 and 0.236. The textbook comparison of γ/τ with ω_b² is a comparison of two springs, and the mass cancels from it.

Comment 3, on "the Grote-Hynes equation follows"

The thermal force has zero mean. Averaging the linear equation of motion over it leaves, for the mean values,

dx/dt = v,  dv/dt = ω_b² x − (γ/τ) u,  du/dt = v − u/τ.

Insert x, v and u proportional to e^(λt). The third equation gives u = λτx/(1 + λτ), and the second becomes

λ² + λγ/(1 + λτ) = ω_b²,

which is λ² + λĝ(λ) = ω_b². Multiplied by 1 + λτ it is the cubic

τλ³ + λ² + (γ − ω_b²τ)λ − ω_b² = 0.

Comment 4, on "take the positive root"

For λ > 0 both λ² and λ/(1 + λτ) increase with λ. The left side of the equation before the cubic thus rises steadily from 0 without bound, and it meets ω_b² exactly once. There is one positive root, and it lies below ω_b because the friction term is positive.

The same form shows what τ does at fixed viscosity. A larger τ lowers λγ/(1 + λτ) at each λ, so the root moves up. From A to B to C, λ must increase.

Comment 5, on "short τ gives Kramers"

Hold γ fixed and let τ go to 0. Since λ < ω_b, the product λτ is below ω_bτ and vanishes too. Then ĝ(λ) → γ, and λ² + γλ = ω_b² gives

λ_K = √(γ²/4 + ω_b²) − γ/2 = 2ω_b²/[γ + √(γ² + 4ω_b²)].

The second form avoids the difference of two nearly equal numbers when γ is much larger than ω_b. In fluid A it gives

λ_K = 424.4 s⁻¹,

while the root of the cubic is 424.6 s⁻¹. The product λτ = 4.2 × 10⁻⁴ confirms that the fluid relaxes within a small fraction of the growth time 1/λ. This is the adiabatic regime.

Comment 6, on "long τ"

This phrase needs a statement of what is held fixed. If γ is fixed and τ → ∞, then γ/τ → 0, the cage loses its stiffness and λ → ω_b. Caging has no place in that limit. The two long-memory formulas belong to the limit ω_bτ → ∞ at fixed r, in which the viscosity grows in proportion to τ.

Comment 7, on "λ = √(ω_b² − γ/τ)"

Split the friction term:

λγ/(1 + λτ) = γ/τ − (γ/τ)/(1 + λτ).

The Grote-Hynes equation becomes

λ² = ω_b² − γ/τ + (γ/τ)/(1 + λτ).

For r < 1 the last term is positive, so λ exceeds λ_N = √(ω_b² − γ/τ) = ω_b√(1 − r). Hence λτ > ω_bτ√(1 − r), which grows without bound in the stated limit. The last term then vanishes and λ → λ_N.

The meaning follows from λ_N² = (k_b − k_c)/m: the cage does not relax during the passage, and its spring weakens the push of the barrier. In fluid C,

λ_N = 5.403 × 10⁴ s⁻¹.

Putting λ_N into the last term gives an upper bound, 5.405 × 10⁴ s⁻¹. The root, 5.405 × 10⁴ s⁻¹, lies between the two. With λτ = 540 this is the non-adiabatic regime.

Comment 8, on "λ = ω_b²/(γ − ω_b²τ)"

For r > 1 the square root of Comment 7 is imaginary, and the growing motion must wait for the cage to relax. Rearrange the cubic without approximation:

λ = ω_b²/[γ − ω_b²τ + λ(1 + λτ)].

Dropping the positive term λ(1 + λτ) gives the upper bound

λ_c = ω_b²/(γ − ω_b²τ) = (1/τ) k_b/(k_c − k_b).

Replacing λ by λ_c inside that term gives the lower bound λ_c/(1 + ε), with

ε = λ_c(1 + λ_cτ)/(γ − ω_b²τ) = r/[(r − 1)³(ω_bτ)²].

At fixed r > 1 and ω_bτ → ∞, ε vanishes, which proves the caging formula. In fluid B,

γ − ω_b²τ = 5.18 × 10⁶ s⁻¹,
λ_c = 737.4 s⁻¹,
ε = 2.5 × 10⁻⁴.

The root of the cubic is 737.2 s⁻¹. Here λτ = 0.737, so growth and cage relaxation proceed on comparable times.

Comment 9, on "caging slows the escape"

Slower than what? At fixed k_c, λ_c is proportional to 1/τ, so a longer memory slows the growth. At fixed viscosity, Comment 4 requires the opposite: fluid B has a larger λ than fluid A. Both statements agree with the formula for λ_c, because k_c = 6πaη/τ falls when τ rises at fixed η.

Fluid A also satisfies r > 1. Its ε is 4.7 × 10⁻⁵, so λ_c describes it as well and gives 424.6 s⁻¹. When ω_b²τ is small beside γ, λ_c reduces to ω_b²/γ, the strong-friction form of λ_K. The inequality r > 1 thus does not separate caging from the adiabatic regime. The product λτ does so.

Comment 10, on "the boundary γ/τ = ω_b²"

Equal springs, k_c = k_b, give

τ* = 6πaη/k_b = γ/ω_b² = 0.00236 s.

There λ_c diverges and λ_N vanishes, yet the root remains finite. The linear term drops out of the cubic, which leaves

λ²(1 + λτ*) = ω_b².

Its solution is λ = 1.16 × 10⁴ s⁻¹. 

Comment 11, on "the other two roots are discarded"

They describe the motion in the cage. Divide the cubic by τ and factor out the positive root λ:

(s − λ)[s² + (λ + 1/τ)s + ω_b²/(λτ)] = 0.

The bracket has the roots −δ ± iΩ, with

δ = (λ + 1/τ)/2,  Ω² = ω_b²/(λτ) − δ².

For fluid B, δ = 869 s⁻¹ and Ω = 7.20 × 10⁴ s⁻¹. Since Ω > δ, the mean displacement contains a damped oscillation beside the growing part. Inserting λ_c turns ω_b²/(λτ) into (k_c − k_b)/m, so the restoring stiffness is that of the cage less that of the barrier. The oscillation has the period 2π/Ω = 8.73 × 10⁻⁵ s and decays in the time 1/δ = 0.00115 s, while the growing part has the time constant 1/λ = 0.00136 s.

Comment 12, on "the transmission coefficient is λ/ω_b"

Averaging gave λ, but κ needs further premises. The thermal force must be Gaussian and tied to the kernel by the fluctuation-dissipation relation. Velocities at the top must be thermal, and each crossing must be decided within the parabolic region, without return from a well. Under these conditions the Grote-Hynes theorem gives κ = λ/ω_b, where κ is the net crossing flux divided by the transition-state flux. The units s⁻¹ cancel.

RESULTS

Fluid A, adiabatic: λ = 425 s⁻¹, κ = 0.00687.
Fluid B, caging: λ = 737 s⁻¹, κ = 0.0119.
Fluid C, non-adiabatic: λ = 5.40 × 10⁴ s⁻¹, κ = 0.875.
Boundary between caging and non-adiabatic passage: τ* = 0.00236 s, λ = 1.16 × 10⁴ s⁻¹.
Motion in the cage of fluid B: a damped oscillation with Ω = 7.20 × 10⁴ s⁻¹ and δ = 869 s⁻¹.